\section*{Energy kept by helium backscattered through 180 degrees from silicon}

\section*{Question}

I am working on ion bombardment of surfaces in plasma processing, and I am stuck on an exercise. A helium-4 particle hits a silicon-28 atom at rest, scatters elastically, and comes straight back (180 degrees). I have to show that it retains 56 percent of its kinetic energy.

My attempt was as follows. The helium arrives with momentum $m_1v$ and leaves with $-m_1v$, so the silicon receives $2m_1v$. Its recoil energy is then
\[
\frac{(2m_1v)^2}{2m_2}=\frac{4m_1}{m_2}\,\frac{m_1v^2}{2}=\frac{4}{7}E_0 ,
\]
or 57 percent of the incoming energy $E_0$. That leaves 43 percent for the helium, not 56. Where is the mistake? I also don't see why I am never told the force between the atoms, or the energy of the helium. And if I sent 1000 eV helium at a real SiC surface, would it really come back with 56 percent?

\section*{Answer}

Your attempt uses two incompatible statements. If the helium left with speed $v$, it would still have all its energy, and the silicon would have another 57 percent on top. The helium must leave more slowly, so the momentum transfer is less than $2m_1v$. The return speed is an unknown, to be found from momentum and energy together.

\subsection*{The two conservation laws}

Treat the silicon as a free atom at rest, and let the collision be elastic: no energy goes into exciting electrons. Speeds are far below that of light. Take the incoming direction as positive, and call the final velocities $v_1$ (helium) and $v_2$ (silicon), signs included. The helium goes back along its own line, so it has no sideways momentum. The silicon can have none either, and the problem is one-dimensional:
\begin{align}
m_1v&=m_1v_1+m_2v_2, \label{mom}\\
\tfrac12m_1v^2&=\tfrac12m_1v_1^2+\tfrac12m_2v_2^2. \label{en}
\end{align}
Move the helium terms to the left. In the energy equation, also multiply by 2 and factor the difference of squares:
\begin{align}
m_1(v-v_1)&=m_2v_2,\\
m_1(v-v_1)(v+v_1)&=m_2v_2^2.
\end{align}
One solution is $v_1=v$, $v_2=0$: the helium has missed. For a real collision $v_2\neq0$, and dividing the second line by the first gives
\begin{equation}
v+v_1=v_2. \label{rel}
\end{equation}
Put this into Eq.~(\ref{mom}):
\[
m_1v=m_1v_1+m_2(v+v_1)
\quad\Rightarrow\quad
(m_1-m_2)v=(m_1+m_2)v_1 ,
\]
so that
\begin{equation}
v_1=-\frac{m_2-m_1}{m_2+m_1}\,v. \label{v1}
\end{equation}
The minus sign means that the helium moves backwards, as required, because $m_2>m_1$. Kinetic energy goes as the square of the velocity, so the retained fraction is
\begin{equation}
K=\frac{E_1}{E_0}=\frac{v_1^2}{v^2}=\left(\frac{m_2-m_1}{m_2+m_1}\right)^2
=\left(\frac{28-4}{28+4}\right)^2=\left(\frac34\right)^2=0.5625 .
\end{equation}
This is the 56 percent. With the isotopic masses 4.002603 u and 27.976927 u in place of the mass numbers, $K=0.5620$, which rounds to the same percentage.

Now repair your own calculation. The helium returns at $\tfrac34v$, so the silicon receives $\tfrac74m_1v$, not $2m_1v$. Its share of the energy is $(7/4)^2(m_1/m_2)=(49/16)/7=7/16$, or 0.4375. Together with $9/16$ for the helium this makes one.

\subsection*{Why the force and the energy drop out}

Equation~(\ref{rel}) can be written $v_2-v_1=v$: the atoms separate as fast as they approached. The relative motion has kinetic energy $\tfrac12\mu w^2$, where $w$ is the relative speed and $\mu=m_1m_2/(m_1+m_2)$. For a conservative force, $\tfrac12\mu w^2+V(r)$ is constant. Before and after the collision the atoms are far apart and $V=0$, so $w$ has the same value. The shape of $V$ affects how long the collision takes and how close the atoms come, but not the final speeds.

The repulsion does have to be strong enough to turn the atoms round. The energy available for this is
\begin{equation}
\tfrac12\mu v^2=\frac{m_2}{m_1+m_2}E_0=\frac78E_0 ,
\end{equation}
and the remaining $E_0/8$ belongs to the motion of the centre of mass.

\subsection*{Limits of the formula}

For $m_2\gg m_1$, $K\to1$: the helium bounces off a wall. Your assumption of an unchanged speed belongs to this limit, where the recoil energy $4(m_1/m_2)E_0$ tends to zero. For $m_2=m_1$, $K=0$: the projectile stops and the target takes all the energy. For $m_2<m_1$, Eq.~(\ref{v1}) gives a positive $v_1$. The projectile then continues forwards, and the formula no longer describes backscattering.

\subsection*{If the angle is not quite 180 degrees}

A detector cannot sit in the incoming beam without blocking it, so the neighbouring angles matter. Let $p$ and $p'$ be the helium momenta before and after, $\theta$ the angle between them, and $q$ the recoil momentum. Since the recoil momentum is the vector difference of the other two,
\[
q^2=p^2+p'^2-2pp'\cos\theta,\qquad
\frac{p^2}{2m_1}=\frac{p'^2}{2m_1}+\frac{q^2}{2m_2}.
\]
Define $k=p'/p=\sqrt K$ and $A=m_2/m_1=7$. Multiplying the energy equation by $2m_2/p^2$ and inserting $q^2$ gives $A(1-k^2)=1+k^2-2k\cos\theta$, or
\begin{equation}
(A+1)k^2-2k\cos\theta-(A-1)=0 .
\end{equation}
For $A>1$ the product of the roots is negative, so there is one positive root:
\begin{equation}
k=\frac{\cos\theta+\sqrt{A^2-\sin^2\theta}}{A+1}. \label{angle}
\end{equation}
At 180 degrees this is $(-1+7)/8=3/4$, as before. For a small deviation $\delta=\pi-\theta$ in radians, use $\cos\theta\approx-1+\delta^2/2$ and $\sqrt{A^2-\sin^2\theta}\approx A-\delta^2/(2A)$. Then
\[
k\approx\frac{A-1}{A+1}\left(1+\frac{\delta^2}{2A}\right),\qquad
K\approx\left(\frac{A-1}{A+1}\right)^2\left(1+\frac{\delta^2}{A}\right).
\]
There is no term linear in $\delta$, so the fraction is insensitive to small misalignment. At 170 degrees Eq.~(\ref{angle}) gives $K=0.5649$.

\subsection*{Helium of 1000 eV on SiC}

Kinetic energies near 1000 eV are roughly typical of low-energy ion scattering, in which the energy of returning ions identifies the atoms at a surface. For silicon the elastic prediction is
\[
E_1=0.5625\times1000\ \mathrm{eV}=562.5\ \mathrm{eV},
\]
with 437.5 eV going to the recoil. The speeds are 0.2196 nm/fs in, 0.1647 nm/fs out and 0.0549 nm/fs for the silicon, in agreement with Eq.~(\ref{rel}): $0.2196-0.1647=0.0549$. Carbon-12 gives $K=(8/16)^2=0.25$ and a return energy of 250 eV, far from that of silicon. This difference is what lets the method tell the two elements apart.

A real surface departs from the assumptions in several ways, which can be sized one at a time with the rest held fixed.

\paragraph{The silicon atom is bound.} I integrated Newton's equations numerically for a head-on collision with the Ziegler--Biersack--Littmark (ZBL) universal screened repulsion. The atoms come within 0.018 nm of each other, and the potential energy exceeds 1 percent of the relative energy (875 eV) for about 1 fs. Now tie the silicon to its site by a spring of constant $m_2\omega^2$, with a rough phonon quantum $\hbar\omega=0.1$ eV. Its vibration period is 41 fs, much longer than the collision. Repeating the integration raises the helium energy by about 0.1 eV. A harmonic spring is a crude model for an atom recoiling with hundreds of eV, but the estimate supports treating the atom as free during the impact.

\paragraph{The collision may excite electrons.} Suppose an energy $Q$ is lost. The final relative speed $w$ obeys $\tfrac12\mu w^2=\tfrac12\mu v^2-Q$, so for small $Q$, $w\approx v-Q/(\mu v)$. Momentum conservation with $v_2=v_1+w$ gives $v_1=(m_1v-m_2w)/(m_1+m_2)$. The loss therefore changes $v_1$ by
\[
\delta v_1=\frac{m_2}{m_1+m_2}\,\frac{Q}{\mu v}=\frac{Q}{m_1v},
\qquad
\delta E_1\approx m_1v_1\,\delta v_1=\frac{v_1}{v}Q=-\sqrt K\,Q .
\]
For $Q=20$ eV, roughly the lowest excitation of neutral helium (that of He$^+$ is about 41 eV), the drop is $0.75\times20=15$ eV. The retained fraction becomes 0.5475, or 55 percent. The helium loses less than $Q$ because the recoil energy also changes. The factor $\sqrt K$ holds for a loss within the two-body collision. The same $Q$ lost to the solid on the way in lowers the return energy by $KQ\approx11$ eV, and on the way out by the full 20 eV.

\paragraph{The silicon atom is moving.} Let its velocity along the beam be $u$ before impact. Reversing the relative velocity about the centre-of-mass velocity gives
\[
v_1=2\,\frac{m_1v+m_2u}{m_1+m_2}-v ,
\]
so $u$ shifts $v_1$ by $2m_2u/(m_1+m_2)$. Multiplying the root-mean-square shift by $m_1|v_1|=\sqrt{2m_1KE_0}$ gives the energy spread, to first order in $u$:
\begin{equation}
\sigma_E=\frac{2}{m_1+m_2}\sqrt{2m_1m_2KE_0\,m_2\langle u^2\rangle}.
\end{equation}
For a harmonic oscillator $m_2\langle u^2\rangle=(\hbar\omega/2)\coth(\hbar\omega/2k_BT)$. With $\hbar\omega=0.1$ eV and $T=300$ K this is 0.052 eV, about twice $k_BT=0.026$ eV, because of zero-point motion. The masses enter as a dimensionless combination, so mass numbers suffice:
\[
\sigma_E=\frac{2}{32}\sqrt{2\times4\times28\times562.5\times0.052}\ \mathrm{eV}\approx5\ \mathrm{eV}.
\]
For a Gaussian velocity distribution the full width at half maximum is $2.355\,\sigma_E$, about 12 eV. This is a high estimate: 0.1 eV is the optical phonon of SiC, in which the lighter carbon moves most. With nearest-neighbour forces the root-mean-square quantum of the silicon motion is smaller by $\sqrt{m_{\rm C}/(m_{\rm C}+m_{\rm Si})}=\sqrt{12/40}$, about 0.055 eV, which gives $m_2\langle u^2\rangle\approx0.035$ eV and a width near 10 eV. Silicon-29 would return helium at 573.9 eV, 11.4 eV above silicon-28. This separation is close to the width just found, and silicon-29 is only about 5 percent of natural silicon, so it appears as a weak high-energy wing of the main peak, not as a peak of its own.

\paragraph{The silicon atom may lie deeper.} For an atom one Si--C bilayer down, take a depth $d=0.25$ nm and a straight path in and out along the surface normal. The Lindhard--Scharff formula for electronic stopping, summed over Si and C at a rough density of 3.2 g/cm$^3$, gives 26 eV/nm at 1000 eV. It is proportional to speed, so $dE/dx=-c\sqrt E$ with $c=26/\sqrt{1000}=0.82$ in units of $\mathrm{eV}^{1/2}$/nm. Hence $\sqrt E$ falls by $cd/2=0.103\ \mathrm{eV}^{1/2}$ on each crossing, and
\[
E_{\rm out}=\left[0.75\left(\sqrt{1000}-0.103\right)-0.103\right]^2\ \mathrm{eV}\approx554\ \mathrm{eV},
\]
which is 8.5 eV below the surface value. This only sizes the electronic loss along an unobstructed path. On the silicon face of SiC the silicon one bilayer down sits 0.19 nm directly beneath a carbon atom, whose ZBL repulsion clears a shadow of radius about 0.065 nm at that depth, so along the normal that atom cannot be hit head-on in a single collision. Elastic losses to other nuclei are also left out. Averaged over all paths they are about 30 eV/nm at this energy, and they are small only for paths that stay well clear of the atoms.

\paragraph{Smaller effects.} Moving the detector from 180 to 170 degrees raises the energy by about 2.4 eV. Relativistic corrections are governed by $E_0/(m_1c^2)\approx3\times10^{-7}$ and are negligible here.

\subsection*{What a measurement would show}

Of the effects sized here, electronic excitation makes the largest shift for silicon-28: 15 eV, or 1.5 percent of $E_0$, if $Q$ is near 20 eV. Atomic motion mainly broadens the peak. Helium that scatters several times, or travels further through the solid, can emerge with other energies. So 56 percent locates the elastic single-collision peak of silicon; it is not the average energy retained by all returning helium.

Nor do all collisions with a silicon atom send helium straight back. In the same ZBL model at 1000 eV, an aim only 0.002 nm off centre gives a scattering angle of 156 degrees and $K=0.577$. At 0.010 nm off centre the angle is 83 degrees and $K=0.776$. The 180-degree result belongs to the head-on collision, in which the helium gives up the largest share of energy that an elastic collision with a free silicon atom at rest allows: by Eq.~(\ref{angle}), $k$ falls steadily as $\cos\theta$ falls to $-1$.

In a processing plasma the ion energy is often lower than 1000 eV. The elastic fraction has no dependence on $E_0$, but its use still requires a single fast collision and $Q\ll E_0$. A fixed loss $Q$, where it occurs, takes a larger fraction of a smaller incoming energy.
